# Why border traps give nearly logarithmic frequency dispersion in MOS capacitors

**Result**

In accumulation, the capacitance of a metal-oxide-semiconductor capacitor with traps inside its oxide can fall by a similar amount in each decade of frequency. The cause treated here is that the time an electron needs to tunnel to a trap grows exponentially with the trap's depth $x$, measured from the channel:

$$\tau(x)=\tau_0e^{2\kappa x}.$$

Lowering the angular frequency $\omega$ by a factor $e$ brings a further layer of thickness $1/(2\kappa)$ into play. For a trap density $N$ per volume and energy, uniform in depth,

$$\frac{dC_{tot}}{d\ln\omega}=-\frac{q^2N}{2\kappa}\left[\frac{C_{tot}}{C(x_\omega)}\right]^2,\qquad x_\omega=\frac{\ln(1/\omega\tau_0)+1}{2\kappa}.\tag{1}$$

Here $C_{tot}$ is the gate capacitance per area, $x_\omega$ the depth reached at $\omega$, and $C(x)$ the static capacitance seen from depth $x$ towards the channel. The bracket varies slowly with $\omega$, so the law is logarithmic locally, with a slope that drifts over several decades. For exchange with the channel alone and $q^2N/(2\kappa)\ll C_{tot}$, it holds for $1/\tau(t)\ll\omega\ll1/\tau_0$, where $t$ is the oxide thickness.

**Why the time is exponential in depth**

In one dimension, take a short-range well of strength $\alpha$ at depth $d$ in a barrier of height $V$. In Hartree atomic units, with masses $m_s$ in the channel and $m_b$ in the oxide, $k=\sqrt{2m_sE}$ and $\kappa=\sqrt{2m_b(V-E)}$. A decaying trap state has an outgoing wave $e^{-ikx}$ in the channel and $e^{\kappa x}+re^{-\kappa x}$ between interface and trap. Continuity of $\psi$ and $\psi'/m$ at $x=0$ gives, with $a=\kappa/m_b$ and $b=k/m_s$,

$$a(1-r)=-ib(1+r)\;\Rightarrow\; r=\frac{a+ib}{a-ib},\qquad \mathrm{Im}\,r=\frac{2ab}{a^2+b^2}.$$

Beyond the trap $\psi\propto e^{-\kappa x}$. With $\rho=re^{-2\kappa d}$, the jump of $\psi'/\psi$ at the well, $-2m_b\alpha$, requires

$$\kappa\left[1+\frac{1-\rho}{1+\rho}\right]=\frac{2\kappa}{1+\rho}=2m_b\alpha .$$

Hence $\kappa=\kappa_0(1+\rho)$ with $\kappa_0=m_b\alpha$. Since $E=V-\kappa^2/2m_b$, to first order in $\rho$ we have $\mathrm{Im}\,E=-(\kappa_0^2/m_b)\,\mathrm{Im}\,\rho$. The decay rate $\Gamma=-2\,\mathrm{Im}\,E$ is therefore

$$\Gamma=\frac{4\kappa^2}{m_b}\,\frac{ab}{a^2+b^2}\,e^{-2\kappa d}.$$

The exponent is that of the squared amplitude of a channel electron at the trap. Capture that also needs rearrangement of the surrounding atoms contains the same factor, with a longer $\tau_0$, taken here as independent of depth.

**How one trap responds**

Let $f$ be the occupancy of a trap, $r_c=1/\tau$ its capture rate when empty and $e_m$ its emission rate when filled:

$$\dot f=r_c(1-f)-e_mf .$$

A small potential $\phi e^{j\omega t}$ at the trap, measured from the grounded semiconductor, lowers the electron level by $q\phi$. Detailed balance, $e_m/r_c=e^{(E-q\phi-E_F)/kT}$, gives $\delta e_m=e_m(\delta r_c/r_c-q\phi/kT)$. Then

$$(j\omega+r_c+e_m)\,\delta f=\delta r_c\left[1-f-\frac{e_mf}{r_c}\right]+e_mf\,\frac{q\phi}{kT}.$$

The bracket vanishes because $r_c(1-f)=e_mf$ in equilibrium, so modulation of the capture rate by the channel density drops out. Using $r_c+e_m=r_c/f$ as well,

$$\delta f=\frac{q\phi}{kT}\,\frac{f(1-f)}{1+j\omega\tau f}.$$

Now sum over energy, with $N$ and $\tau$ constant over a few $kT$. Since $f(1-f)\,dE/kT=-df$, the induced charge density is $-q^2N\,h(\omega\tau)\,\phi$, with

$$h(u)=\int_0^1\frac{df}{1+juf}=\frac{\ln(1+ju)}{ju}.$$

**Why the sum over depth is a logarithm**

From $\tau(x)$, $dx=du/(2\kappa u)$ with $u=\omega\tau$: equal intervals of $\ln\tau$ hold equal numbers of traps. The antiderivative of $1/[u(1+juf)]$ is $\ln[u/(1+juf)]$. It tends to $-\ln f-j\pi/2$ at large $u$ and is close to $\ln\omega\tau_0$ at the lower limit. With $\int_0^1(-\ln f)\,df=1$,

$$\int h\,dx=\frac{1}{2\kappa}\left[\ln\frac{1}{\omega\tau_0}+1-\frac{j\pi}{2}\right].\tag{2}$$

The slope does not depend on the details of $h$. For any smooth response $g$ that falls from 1 to 0,

$$\frac{d}{d\ln\omega}\int_{\omega\tau_0}^{\omega\tau(t)}g(u)\frac{du}{u}=g(\omega\tau(t))-g(\omega\tau_0)\to-1 .$$

The details shift the front: elastic exchange, with $g=1/(1+ju)$, has 0 in place of the 1 in (2).

The spread in $\tau$ is essential. When every trap was given the same $\tau$, with $\omega\tau=1$ at 100 kHz, the computed slope at 1 kHz was only $2\times10^{-4}$ of that at 100 kHz: a step, not a logarithm.

**Why the gate sees a weighted logarithm**

Poisson's equation in an oxide of permittivity $\varepsilon$ is $\varepsilon\phi''=q^2Nh\phi$. Define $C(x)=\varepsilon\phi'/\phi$. Differentiation gives

$$C'=q^2Nh-\frac{C^2}{\varepsilon},\qquad C(0)=C_s,\qquad C(t)=C_{tot},\tag{3}$$

where $C_s$ is the semiconductor capacitance, held independent of frequency. Replace the gradual response by a front: traps at $x<x_\omega$ follow fully ($h=1$), deeper ones not at all. Behind the front, with $L=\sqrt{\varepsilon/q^2N}$ and $B=\varepsilon/L$, the potential is $\phi\propto\cosh(x/L)+(C_s/B)\sinh(x/L)$, so

$$C(x)=B\,\frac{C_s+B\tanh(x/L)}{B+C_s\tanh(x/L)} .$$

Beyond it lies plain dielectric: $1/C_{tot}=1/C(x_\omega)+(t-x_\omega)/\varepsilon$. Differentiating with respect to $x_\omega$ and using (3) with $h=1$,

$$-\frac{1}{C_{tot}^2}\frac{dC_{tot}}{dx_\omega}=-\frac{C'}{C^2}-\frac1\varepsilon=-\frac{q^2N}{C^2(x_\omega)} .$$

Multiplying by $dx_\omega/d\ln\omega=-1/(2\kappa)$ gives (1). The weight $w=[C_{tot}/C(x_\omega)]^2$ has a direct meaning. The ratio $C_{tot}/C(x_\omega)$ is the fraction of the gate voltage present at the front. It enters once because that voltage drives the trap, and once because, by reciprocity, the same fraction of the trap's charge is imaged on the gate.

Two limits follow for few traps. If $C_s\gg\varepsilon/x_\omega$, then $w\to(x_\omega/t)^2$ and the slope rises strongly towards low frequency. If $C_s\ll\varepsilon/t$, then $w\to1$ and the logarithm is straight. With $C_s$ lowered to 0.05 µF/cm² and $N$ to 1/2000 of the value used below, the computed slopes at 1 kHz and 1 MHz differ by about 1 %.

**The loss that comes with it**

Write $C=C_r-jC_i$, so that $C_i(t)=G/\omega$, with $G$ the parallel conductance per area. To first order in $C_i$, (3) gives $C_i'=-2C_rC_i/\varepsilon-q^2N\,\mathrm{Im}\,h$. By (2), the source near the front adds up to $(\pi/2)\,q^2N/(2\kappa)$. Beyond the front $C_r'=-C_r^2/\varepsilon$, so $C_i/C_r^2$ stays constant and the loss acquires the same weight $w$:

$$\frac{G}{\omega}=\frac{\pi}{2}\left|\frac{dC_{tot}}{d\ln\omega}\right| .\tag{4}$$

**How large it is**

Consider 5 nm of Al₂O₃ on n-type InGaAs at 300 K, with rough typical parameters: relative permittivity 8.5, $C_s=2.5$ µF/cm², oxide mass 0.23 $m_e$, barrier 2.2 eV above the trap level, $\tau_0=10^{-10}$ s and $N=2\times10^{19}$ cm⁻³eV⁻¹. These give $\kappa=3.64$ nm⁻¹ and $1/(2\kappa)=0.137$ nm, so each decade uncovers 0.32 nm of oxide.

At 1 kHz, $\omega\tau_0=6.28\times10^{-7}$ and

$$x_\omega=0.137\,(14.28+1)\ \text{nm}=2.10\ \text{nm}.$$

With $L=4.85$ nm, $B=1.55$ µF/cm² and $\tanh(2.10/4.85)=0.407$, so $C(x_\omega)=1.89$ µF/cm². The remaining 2.90 nm of dielectric brings $C_{tot}$ to 1.09 µF/cm², and $w=0.334$. With $q^2N/(2\kappa)=0.0440$ µF/cm², the drop per decade is

$$0.0440\times0.334\times2.303=0.034\ \mu\text{F/cm}^2,$$

about 3 % of the capacitance. A numerical solution of Poisson's equation with the full $h$ also gives 0.034 µF/cm², and $G/\omega=0.023$ µF/cm², which is 1.57 times the slope per unit of $\ln\omega$, as (4) requires.

At 1 MHz the front stands at 1.15 nm, $w=0.235$ and the drop is 0.024 µF/cm² per decade. The slope thus changes by a factor 1.42 over three decades, although the traps are uniform. The total fall is 7.9 % of the 1 kHz value. Even at 1 MHz the capacitance, 1.009 µF/cm², is 7 % above the trap-free 0.940 µF/cm², because the shallow traps still follow.

**Where the model stops**

The largest omission among those estimated is that traps near the metal exchange electrons with the gate. Assigning each trap to its nearer electrode, with the same $\tau_0$ and $\kappa$ on both sides, steepens the slope by 24 % at 1 kHz and 10 % at 1 MHz. The front reaches mid-oxide at about 53 Hz, below which a channel-only description has no footing. An oxide field of 1.5 MV/cm, well under a rough breakdown field of 8 MV/cm, lowers the barrier by 0.31 eV at the 1 kHz depth. The local $\kappa$ falls by 7 %, which raises the slope by about 8 % at fixed weight, and by about 12 % once the deeper front is allowed to raise the weight. This field stands for strong accumulation. The channel level of 0.2 eV used below belongs to a weaker field, roughly 0.5 MV/cm in a semiclassical estimate, where the change in $\kappa$ is about a third as large. Interface traps and series resistance are left out.

The value of $\tau_0$ matters. The one-dimensional elastic formula for $\Gamma$, with the channel level 0.2 eV above the band edge and a channel mass of 0.045 $m_e$, has a prefactor time of $8\times10^{-17}$ s. A trap at mid-oxide would then respond in about 7 ns. If both electrodes exchanged electrons this fast, all traps would follow at 1 MHz and the dispersion would nearly vanish. A point trap in a real, three-dimensional oxide is slower, because its electron can enter only channel states of small transverse momentum. This lengthens the time by a factor of order 100, to about 1 µs at mid-oxide, for exchange with the channel; a metal gate, with its larger range of transverse momenta, can be about ten times faster. Dispersion of the same order as in the example would then remain near 1 MHz, but very little below 100 kHz, and traps exchanging with both electrodes this fast would also carry a leakage current that dominates $G/\omega$ at low frequency. With exchange at both electrodes, dispersion that extends down to 1 kHz in this 5 nm oxide therefore still needs capture much slower than elastic tunnelling.

**What to do about it**

1. *Extract the density with the weight.* Use $N=2\kappa\,|dC_{tot}/d\ln\omega|/(q^2w)$, and iterate, since $w$ depends on $N$: at 1 kHz it is 0.41 with very few traps, 0.33 in the example and 0.19 at five times that density. Setting $w=1$ at 1 kHz in the example would give a density three times too low. At a given $w$ the sweep fixes $N/\kappa$, so an error in the assumed oxide mass or barrier passes into $N$. The weight itself depends on $x_\omega$, and so on the assumed $\tau_0$ and $\kappa$. In the example, a tenfold error in $\tau_0$ changes the extracted $N$ by about 15 %, and ignoring exchange with the gate makes it about 30 % too high at 1 kHz.

2. *Do not read curvature directly as a depth profile.* If $N$ varies with depth, (1) contains $N(x_\omega)$, blurred over about 0.34 nm. Divide out $w$ first, taking it from the measured capacitance as $w=[1-C_{tot}(t-x_\omega)/\varepsilon]^2$, because the explicit formula for $C(x)$ above assumes uniform $N$.

3. *Compare $G/\omega$ with the slope.* A ratio near $\pi/2$ supports a broad, slowly varying distribution of $\ln\tau$. It does not show that the distribution is flat, because a density that changes gradually with depth gives nearly the same ratio. A clear departure points to a narrow or sharply varying distribution, or to another contribution such as series resistance, leakage or, at low frequency, exchange with the gate.

4. *Vary the temperature before naming tunnelling as the cause.* Thermal barriers $E_a$ spread uniformly, with $\tau\propto e^{E_a/kT}$, also give a logarithm, because $dE_a=kT\,d\ln\tau$. If the traps are too few to disturb the potential in the oxide, their slope is proportional to $T$ and falls by a third from 300 K to 200 K; with more traps the fall is smaller. For tunnelling with a single capture barrier of 0.1 eV, the same cooling raises $\ln\tau_0$ by 1.93 and moves the front back by 0.27 nm. With $N$ and $C_s$ held fixed, interpolation between the example's slopes at 1 and 10 kHz gives a fall of about 9 % at 1 kHz. A larger capture barrier gives a larger fall, but the barrier is limited by $\tau_0$: without its thermal factor $e^{E_a/kT}$, capture should not be faster than elastic tunnelling. With the three-dimensional estimate above, a prefactor time of order $10^{-14}$ s, the value $\tau_0=10^{-10}$ s at 300 K allows at most about 0.24 eV. The fall is then about a fifth for exchange with the channel alone, and about a quarter if the gate exchanges electrons too. The capture barrier and the trap density must therefore be known before the size of the fall is used to tell the two mechanisms apart.

The remaining values and smaller corrections are in the numerical output below.

## Numbers as computed

```
INPUTS (rough typical, n-InGaAs / Al2O3)
oxide thickness 5.0 nm, rel. permittivity 8.5
semiconductor capacitance 2.50 uF/cm2
masses: oxide 0.23, channel 0.045 m_e
barrier 2.2 eV, level above band edge 0.2 eV
tau0 1.0e-10 s, N 2.0e+19 /cm3/eV, T 300 K
TUNNELLING
kappa 3.644 /nm, 1/(2 kappa) 0.1372 nm
depth per decade 0.316 nm
depth resolution (FWHM) 0.336 nm
depth 1.000 nm: elastic time lattice 1.171e-13 s, formula 1.177e-13 s
depth 1.500 nm: elastic time lattice 4.506e-12 s, formula 4.506e-12 s
depth 2.000 nm: elastic time lattice 1.725e-10 s, formula 1.725e-10 s
lattice decay / (2 kappa) 1.0000
elastic prefactor time 8.04e-17 s
elastic depth probed at 1 kHz 3.88 nm
CAPACITANCE
q^2 N/(2 kappa) 0.0440 uF/cm2 per e-fold
screening length L 4.85 nm
trap-free C_tot 0.9395 uF/cm2
f 1e+03 Hz: x_w 2.096 nm, weight 0.3342
  C Poisson 1.0949, front 1.0936 uF/cm2
  drop/decade Poisson 0.0339, front 0.0338 uF/cm2
  G/w 0.0232 uF/cm2, (G/w)/|slope| 1.5735
f 1e+04 Hz: x_w 1.781 nm, weight 0.2980
  C Poisson 1.0628, front 1.0617 uF/cm2
  drop/decade Poisson 0.0303, front 0.0302 uF/cm2
  G/w 0.0207 uF/cm2, (G/w)/|slope| 1.5734
f 1e+05 Hz: x_w 1.465 nm, weight 0.2649
  C Poisson 1.0343, front 1.0332 uF/cm2
  drop/decade Poisson 0.0269, front 0.0268 uF/cm2
  G/w 0.0184 uF/cm2, (G/w)/|slope| 1.5732
f 1e+06 Hz: x_w 1.149 nm, weight 0.2345
  C Poisson 1.0089, front 1.0079 uF/cm2
  drop/decade Poisson 0.0238, front 0.0237 uF/cm2
  G/w 0.0163 uF/cm2, (G/w)/|slope| 1.5730
total drop 1 kHz to 1 MHz 7.85 %
slope ratio 1 kHz / 1 MHz 1.424
CONTROLS
one common tau: slope 1 kHz / 100 kHz 2.1e-04
near-constant weight: slope 1 kHz / 1 MHz 1.0125
thermal barriers: slope 300 K / 200 K 1.5000
NEGLECTED EFFECTS
oxide field 1.5 MV/cm, rough breakdown 8 MV/cm
barrier drop at 1 kHz depth 0.314 eV
  local kappa x 0.926, exponent x 0.963
gate-side traps change slope: 1 kHz 23.9 %, 1 MHz 10.5 %
front reaches mid-oxide at 52.8 Hz
transverse momentum raises kappa by at most 0.89 %
kT spread of level changes ln(tau) by 0.090
direct tunnelling, order of magnitude 2e-07 A/cm2
  ac current at 1 kHz, 25 mV: 1.7e-04 A/cm2
cooling to 200 K, 0.1 eV capture barrier: ln(tau0) +1.93
  front moves back by 0.265 nm
```
